# Interface Roughness Element as the Mean Confining Force at an Infinite Barrier

A calculation of roughness-limited channel mobility has to choose how to evaluate the energy change caused by a displaced interface: from the slope of the envelope function at the wall, or from the mean electric field in the channel. For an exact bound state at one infinite barrier the two agree. For an approximate envelope they can differ by a factor of three, and the scattering rate calculated from this energy change alone then differs by a factor of nine.

Let the semiconductor occupy \(z>0\), with an impenetrable wall at \(z=0\). The electron has a constant confinement mass \(m\), and \(V(z)\) is its potential energy without the wall. With

\[
c=\frac{\hbar^2}{2m},\qquad -c\psi''+V\psi=E\psi,\qquad \psi(0)=0,
\]

the bound state \(\psi\) is taken real, normalized and decaying at large \(z\). The statement to be proved is

\[
M\equiv c\,\psi'(0)^2=\int_0^\infty V'(z)\psi(z)^2\,dz\equiv\langle V'\rangle .
\]

The force on the electron is \(-V'\), so a positive \(\langle V'\rangle\) is the size of a mean force pressing it against the wall. The wall's own force is excluded; with it included, the mean force in a stationary state is zero.

First, \(M\) must be shown to be the roughness element. Put the wall at \(z=a\), keep \(V(z)\) fixed in space, and write \(\chi=\partial\psi/\partial a\). Differentiating the Schrödinger equation with respect to \(a\) gives

\[
-c\chi''+(V-E)\chi=\frac{dE}{da}\psi .
\]

Multiply this by \(\psi\), and subtract \(\chi\) times the equation for \(\psi\). The potential terms cancel:

\[
-c(\psi\chi''-\chi\psi'')=\frac{dE}{da}\psi^2 .
\]

The bracket on the left is the derivative of \(\psi\chi'-\chi\psi'\), which vanishes at infinity. At the wall \(\psi=0\), so it equals \(-\chi(a)\psi'(a)\) there. Integration from \(a\) to infinity therefore gives

\[
\frac{dE}{da}=-c\,\chi(a)\psi'(a).
\]

The condition \(\psi(a;a)=0\) holds for every wall position. Its total derivative is \(\psi'(a)+\chi(a)=0\), and hence

\[
\frac{dE}{da}=c\,\psi'(a)^2 .
\]

A wall displaced by a small height \(\Delta\) into the semiconductor raises the subband energy by \(M\Delta\). If \(\Delta\) varies slowly along the interface, this shift is a local potential for in-plane motion, and its Fourier components scatter the electron. The potential \(V\) is held fixed here. Its changes through screening and through the displaced permittivity step are separate contributions.

The equality with the force follows from a first integral. Use \(c\psi''=(V-E)\psi\) in

\[
\frac{d}{dz}\left(c\psi'^2\right)=2c\psi'\psi''=2(V-E)\psi\psi',
\]

and compare it with

\[
\frac{d}{dz}\left[(V-E)\psi^2\right]=V'\psi^2+2(V-E)\psi\psi'.
\]

Subtraction leaves

\[
\frac{d}{dz}\left[c\psi'^2-(V-E)\psi^2\right]=-V'\psi^2 .
\]

At infinity the bracket vanishes for a bound state. At the wall \(\psi^2\) is proportional to \(z^2\), so \((V-E)\psi^2\) vanishes even if \(V\) diverges as \(1/z\). What remains is \(-c\psi'(0)^2=-\langle V'\rangle\), which is the result.

A second argument shows its meaning. With \(z=a+x\), a wall at \(a\) in the potential \(V(z)\) becomes a wall at \(x=0\) in the potential \(V(x+a)\). To first order in \(a\) the perturbation is \(aV'(x)\), so \(dE/da=\langle V'\rangle\). Moving the wall into the electron costs the same energy as pulling the confining potential towards the wall.

Both forms were compared numerically in units with \(c=1\), for the potentials \(z\), \(z^2\) and \(0.3z^2-3e^{-(z-2)^2}\), with three states in each. The squared slope and the mean force differed by at most \(3.5\times10^{-9}\). The squared slope and the energy derivative, found by solving again with displaced walls, differed by at most \(1.7\times10^{-7}\).

The result needs a single wall. If another hard wall stands at \(z=L\), the first integral has a second end term:

\[
c\left[\psi'(0)^2-\psi'(L)^2\right]=\langle V'\rangle .
\]

For \(V=z\), \(L=3\) and \(c=1\), the two wall terms of the ground state are 1.345 and 0.345. Their difference is the mean force, 1; neither term alone equals it. In a flat well the mean force is zero although each wall has a finite roughness element. The mean field therefore cannot replace the slope in a thin well whose two walls both matter.

Roughness also couples subbands. For states \(i\) and \(j\), with signs chosen so that the slopes at the wall are positive, repeat the first derivation with \(\chi=\partial\psi_i/\partial a\), but multiply by \(\psi_j\). The different energies leave one extra term, and orthogonality removes the right side:

\[
c\,\psi_i'(0)\psi_j'(0)+(E_j-E_i)\int_0^\infty\psi_j\chi\,dz=0 .
\]

The admixture of \(\psi_j\) per unit displacement is thus \(-M_{ij}/(E_j-E_i)\), with \(M_{ij}=c\psi_i'(0)\psi_j'(0)\). This is the first-order perturbation formula with \(M_{ij}\) as the coupling. To relate it to the force, write

\[
\frac{d}{dz}(c\psi_i'\psi_j')=V(\psi_i\psi_j)'-E_i\psi_i\psi_j'-E_j\psi_i'\psi_j .
\]

Let \(d_{ij}=\int\psi_i\psi_j'\,dz\). Integration by parts gives \(\int\psi_i'\psi_j\,dz=-d_{ij}\) and \(\int V(\psi_i\psi_j)'dz=-V'_{ij}\), where \(V'_{ij}=\int\psi_iV'\psi_j\,dz\). Hence

\[
M_{ij}=V'_{ij}+(E_i-E_j)d_{ij}.
\]

The derivative element can be replaced by \(z_{ij}=\int\psi_iz\psi_j\,dz\). Subtracting the two Schrödinger equations under the integral, and integrating by parts twice with functions that vanish at the wall, gives

\[
(E_i-E_j)z_{ij}=-c\int\psi_i\left[(z\psi_j)''-z\psi_j''\right]dz=-2c\,d_{ij}.
\]

Therefore

\[
M_{ij}=V'_{ij}-\frac{(E_i-E_j)^2}{2c}z_{ij}.
\]

The equality with the bare force element is a property of the diagonal. In a uniform field \(V'_{ij}=0\) for different subbands, yet \(M_{ij}\) is as large as the diagonal element; the whole coupling comes from the second term.

A real barrier is finite. Let it have height \(V_0\) and mass \(m_b\) at \(z<0\), with \(\psi\) and \(\psi'/m\) continuous. Write \(g=\psi'(0^+)\). On the barrier side the slope is \((m_b/m)g\) and the kinetic coefficient is \(cm/m_b\), so the kinetic part of the first integral is \(c(m_b/m)g^2\). Integrating on both sides and adding gives

\[
\langle V'\rangle=cg^2-\frac{m_b}{m}cg^2-[V(0)-E]\psi(0)^2+[V(0)+V_0-E]\psi(0)^2,
\]

or

\[
\langle V'\rangle=V_0\psi(0)^2+c g^2\left(1-\frac{m_b}{m}\right).
\]

Here \(V'\) is the smooth force on both sides, without the step. By the displacement argument, \(\langle V'\rangle\) is still the energy change per displacement when the step and the mass change move together and \(V\) stays fixed. It is no longer \(cg^2\).

For equal masses and large \(V_0\), the state in the barrier behaves as \(e^{\kappa z}\) with \(\kappa^2\approx V_0/c\). Then \(g=\kappa\psi(0)\), and \(V_0\psi(0)^2\) tends to \(cg^2\). The linearly continued envelope vanishes at \(z=-1/\kappa\), so the leading correction is in general of relative order \(1/\kappa\), or \(V_0^{-1/2}\). A uniform field that continues unchanged into the barrier is an exception: \(V'\) is then constant, and the element has no correction, provided the barrier is high enough for tunnelling out of the channel to be negligible. With \(V=z+0.3z^2\) and \(c=1\), the element differs from its hard-wall value by 10.5, 3.1 and 1.0 % at \(V_0=10\), 100 and 1000, close to that trend.

In an inversion channel the force follows from Gauss's law. Let \(N_s\) be the electron sheet density, \(N_{\rm dep}\) the depletion sheet density, and \(\varepsilon\) the semiconductor permittivity. The depletion charge is taken to lie beyond the electrons. With all electrons in one subband and in the Hartree approximation,

\[
V'(z)=\frac{e^2}{\varepsilon}\left[N_{\rm dep}+N_sQ(z)\right],\qquad Q(z)=\int_z^\infty\psi(t)^2dt .
\]

Since \(Q'=-\psi^2\), \(Q(0)=1\) and \(Q(\infty)=0\),

\[
\int_0^\infty\psi^2Q\,dz=-\int_0^\infty QQ'\,dz=\frac12 ,
\]

and the roughness element becomes

\[
M=\frac{e^2}{\varepsilon}\left(N_{\rm dep}+\frac{N_s}{2}\right)=eF_{\rm eff}.
\]

The half expresses the fact that, on average, half of the electrons lie beyond a given one. The confinement mass has dropped out. If several subbands are occupied, the same integration applies to the total density, so the population average of their diagonal elements equals \(eF_{\rm eff}\); the individual elements need not.

As an example take a 4H-SiC/SiO₂ channel with the crystal's c axis normal to the interface. The parameters are rough typical values: \(N_s=4.0\times10^{12}\) cm⁻², \(N_{\rm dep}=2.0\times10^{12}\) cm⁻², relative permittivity 9.7, confinement mass \(0.33m_0\), and rms roughness 0.3 nm. The permittivity 9.7 is close to the value perpendicular to c; along c, the direction of the confining field here, it is about 10.0 to 10.3, which would lower the element found below from 74.6 to between 72 and 70 meV/nm. The effective charge density is \((2.0+4.0/2)\times10^{12}=4.0\times10^{12}\) cm⁻², which gives \(F_{\rm eff}=0.746\) MV/cm. The field at the SiC surface is larger by \(6.0/4.0\), or 1.12 MV/cm.

The self-consistent envelope has \(\psi'(0)^2=0.6463\) nm⁻³, and \(c=0.11545\) eV nm². Thus

\[
M=0.11545\times0.6463\ \text{eV/nm}=74.6\ \text{meV/nm}.
\]

The force integral gives the same 74.6 meV/nm. An rms displacement corresponds to \(74.6\times0.3=22.4\) meV.

The linear law can be judged by moving the wall through the full 0.3 nm in the fixed potential. The energy changes by \(-23.8\) meV outward and \(+21.0\) meV inward, about 6 % from the linear value. The sign of the curvature follows from second-order perturbation theory:

\[
\frac{d^2E_1}{da^2}=\langle V''\rangle-2\sum_{j>1}\frac{|V'_{1j}|^2}{E_j-E_1}.
\]

Here \(V''=-(e^2N_s/\varepsilon)\psi^2\) is negative, and the sum also lowers the energy of the lowest state. The second subband of the same conduction band lies 113 meV higher, with \(M_{22}=50.3\) meV/nm and \(M_{12}=\sqrt{M_{11}M_{22}}=61.3\) meV/nm. Its first-order amplitude at 0.3 nm is \(61.3\times0.3/113=0.16\), a probability near 3 %.

The word "exact" matters when the envelope is replaced by the one-parameter trial function

\[
\psi_b=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad \psi_b'(0)^2=\frac{b^3}{2}.
\]

Its kinetic energy is

\[
c\int_0^\infty\psi_b'^2dz=\frac{cb^3}{2}\int_0^\infty\left(1-bz+\frac{b^2z^2}{4}\right)e^{-bz}dz=\frac{cb^2}{4},
\]

because the three integrals are \(1/b\), \(-1/b\) and \(1/(2b)\). The mean distance is \(3/b\). In a uniform field \(F\) the energy to be minimized is \(cb^2/4+3eF/b\), and the condition \(cb/2=3eF/b^2\) gives

\[
c\,\psi_b'(0)^2=\frac{cb^3}{2}=3eF .
\]

The exact element is \(eF\). The energy is only 5.9 % too high, since a variational energy errs in second order in the error of the function, whereas the slope errs in first order. Varying \(b\) stretches the trial function but does not displace it, so the minimum does not enforce the balance of forces.

In the Hartree channel the total energy per electron contains half of the mutual interaction energy. With \(x=bz\), the trial function has \(Q=e^{-x}(1+x+x^2/2)\). Integration by parts turns the mean mutual potential into \((e^2N_s/\varepsilon)\int Q^2dz\), where

\[
\int_0^\infty Q^2dz=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac3{16}\right)=\frac{33}{16b}.
\]

The energy per electron is therefore

\[
\frac{cb^2}{4}+\frac{e^2}{\varepsilon b}\left(3N_{\rm dep}+\frac{33}{32}N_s\right),
\]

and setting its derivative to zero gives

\[
c\,\psi_b'(0)^2=\frac{3e^2}{\varepsilon}\left(N_{\rm dep}+\frac{11}{32}N_s\right).
\]

For the example this is 189 meV/nm, too large by the factor \(3(2.0+1.375)/4.0=2.53\). In the Born approximation the rate is proportional to the squared element. If this element is the only roughness coupling, and the roughness spectrum, screening and in-plane states are held fixed, the rate is 6.4 times too large, and a mobility limited by this process alone is too small by the same factor. The force form avoids the error here: the half in \(F_{\rm eff}\) follows for any normalized envelope used to generate its own Hartree field. With this trial function, \(eF_{\rm eff}\) should be used and the wall slope should not.

The real interface departs from the model in several ways. For a rough oxide barrier of 2.7 eV and oxide mass \(0.40m_0\), solved in the unchanged Hartree potential, the mean force is 82.4 meV/nm, 10 % above the hard-wall value. The expression \(cg^2\) gives 73.5 meV/nm and misses part of the element. Much of the 10 % comes from holding the potential fixed. If the field were recomputed with the same oxide probability \(P=0.36\,\%\), the semiconductor part would be \((e^2/\varepsilon)[N_{\rm dep}(1-P)+N_s(1-P)^2/2]\), about 74 meV/nm. The oxide part would add about \(0.0036\times278=1\) meV/nm, for a total near 75 meV/nm. This is an estimate, not a new self-consistent solution, and it omits the field change caused by moving the permittivity step.

A larger effect is the image potential. An electron at distance \(z\) from an oxide of lower permittivity \(\varepsilon_{\rm ox}\) has the repulsive energy

\[
V_{\rm im}=\frac{e^2(\varepsilon-\varepsilon_{\rm ox})}{16\pi\varepsilon(\varepsilon+\varepsilon_{\rm ox})z}.
\]

With an oxide relative permittivity of 3.9, its mean gradient in the recalculated state is \(-11.9\) meV/nm. The wall-slope element falls to \(74.6-11.9=62.7\) meV/nm, as the identity requires when \(V'\) includes the image force. But the image potential belongs to the interface. If it moves rigidly with the wall, the displacement argument leaves only the Hartree force, and the calculated energy change returns to 74.6 meV/nm. In the long-wavelength limit, using the slope alone would then make the rate from this element about 29 % too small. Rigid motion is a long-wavelength approximation; roughness that varies over distances comparable with the 1.9 nm mean electron depth needs a non-local image calculation.

Temperature changes the populations more than the element. Take three valleys per band, an in-plane density-of-states mass of \(0.42m_0\), and a second conduction band roughly 0.12 eV higher with confinement mass \(0.70m_0\) and in-plane mass \(0.35m_0\); its lowest subband lies about 76 meV above the ground subband, below the second subband of the first band. With these values the lowest subband holds 94 % of the electrons at 300 K and 83 % at 450 K, while its element stays within 0.5 % of 74.6 meV/nm. Without body bias, the chosen \(N_{\rm dep}\) needs a doping near \(1.2\times10^{17}\) cm⁻³; at \(1.0\times10^{17}\) cm⁻³ it would require 3.7 eV of band bending, more than the gap of about 3.3 eV. For doping in this range the depletion charge lying within the mean electron depth alters the force by 0.5 to 0.6 %. The oxide field is 2.8 MV/cm, below a rough breakdown scale of 10 MV/cm. The triangular oxide barrier is 8.9 nm wide at the subband energy, and its WKB transmission exponent is 60, so Fowler–Nordheim tunnelling through it is negligible for an oxide thicker than that. Leakage through oxide traps is not covered by this estimate.

Charge trapped at the interface leaves \(F_{\rm eff}\) unchanged at fixed \(N_s\) and \(N_{\rm dep}\), but it changes the oxide field and adds Coulomb scattering. Exchange and correlation are also absent. The value of 75 meV/nm is thus the wall-displacement part of the roughness coupling within the Hartree model.

A rough permittivity step adds a second part. Continuity of the potential and of the normal displacement field at the displaced interface gives, for a roughness component of wavevector \(q\), a thick oxide and no interface charge, the additional potential energy per unit height

\[
eF_s\,\frac{\varepsilon-\varepsilon_{\rm ox}}{\varepsilon+\varepsilon_{\rm ox}}\,e^{-qz},
\]

where \(F_s\) is the field at the semiconductor surface. Before screening this is 48 meV/nm at the wall in the example, and its average over the envelope is about 20 meV/nm at \(q=0.5\) nm⁻¹. It has the same sign as the wall-displacement part. A third part has the opposite sign. The electron layer moves with the wall, and the displaced charge forms a dipole layer with no net sheet charge, so screening within the lowest subband does not contain it. For small \(q\) the layer shifts rigidly; its potential per unit height is \((e^2N_s/\varepsilon)[\varepsilon_{\rm ox}/(\varepsilon+\varepsilon_{\rm ox})-Q(z)]\), with mean \(-(e^2N_s/2\varepsilon)(\varepsilon-\varepsilon_{\rm ox})/(\varepsilon+\varepsilon_{\rm ox})\), or \(-16\) meV/nm in the example. The three parts then sum to \(eF_{\rm eff}\,2\varepsilon/(\varepsilon+\varepsilon_{\rm ox})=106\) meV/nm, not to \(74.6+48=122\) meV/nm. At \(q=0.5\) nm⁻¹ the third part has fallen to about \(-4\) meV/nm. All three parts belong in a mobility calculation. A channel mobility further requires the lateral roughness spectrum, screening, in-plane masses and the other scattering processes.

## Numbers as computed

```
Largest slope-force difference, model units: 3.5e-09
Largest slope-wall-shift difference, model units: 1.7e-07
Two-wall example, left push: 1.345 model units
Two-wall example, right push: 0.345 model units
Hard-wall deviation at step 10: 10.49 %
Hard-wall deviation at step 100: 3.05 %
Hard-wall deviation at step 1000: 0.98 %
Electron / depletion density: 4.0e+12 / 2.0e+12 cm^-2
Confinement / oxide mass: 0.33 / 0.40 m0
SiC / oxide relative permittivity: 9.7 / 3.9
Oxide barrier: 2.7 eV
rms roughness: 0.3 nm
hbar^2/(2m): 0.11545 eV nm^2
Squared wall slope: 0.6463 nm^-3
Roughness element from slope: 74.62 meV/nm
Mean confining force: 74.62 meV/nm
Effective field: 0.746 MV/cm
Surface field in SiC: 1.119 MV/cm
Lowest subband energy: 236.3 meV
Second subband energy: 349.4 meV
Mean distance from wall: 1.89 nm
rms roughness energy: 22.39 meV
Energy shift, wall at -rms: -23.79 meV
Energy shift, wall at +rms: 21.01 meV
Second-subband roughness element: 50.28 meV/nm
Intersubband roughness element: 61.25 meV/nm
First-order mixing amplitude at rms: 0.162 (no unit)
Optimized trial parameter b: 1.485 nm^-1
Trial-function roughness element: 188.88 meV/nm
Trial/exact element ratio: 2.531 (no unit)
Trial/exact squared ratio: 6.41 (no unit)
Uniform-field trial/exact ratio: 3.000 (no unit)
Uniform-field trial energy error: 5.92 %
Mean image gradient: -11.92 meV/nm
Wall-slope element with image: 62.70 meV/nm
Rigid wall-and-image element: 74.62 meV/nm
Finite-barrier energy: 218.2 meV
Finite-barrier slope expression: 73.52 meV/nm
Finite-barrier step-shift element: 82.43 meV/nm
Finite-barrier mean force: 82.44 meV/nm
Probability in oxide: 0.360 %
Oxide field: 2.78 MV/cm
Tunnelling exit distance: 8.85 nm
WKB probability exponent: 60.0 (no unit)
Body doping for curvature estimate: 1.0e+17 cm^-3
Depletion-curvature force correction: 0.47 %
Second band offset / confinement mass: 0.12 eV / 0.70 m0
In-plane density masses: 0.42, 0.35 m0; valleys per band: 3
At 300 K: lowest subband 93.9 %, second band 4.7 %, M11 74.38 meV/nm
At 450 K: lowest subband 83.4 %, second band 11.3 %, M11 74.75 meV/nm
```
